# Directional and density-of-states hole masses of zincblende GaN

## Problem

Near the top of its valence band, unstrained zincblende GaN is described by the four-band Luttinger Hamiltonian with \(\gamma_1=2.70\), \(\gamma_2=0.76\), \(\gamma_3=1.11\). Counting hole energy positive downward from the band top,

\[
H=\frac{\hbar^2}{2m_0}\Big[\big(\gamma_1+\tfrac52\gamma_2\big)k^2-2\gamma_2\sum_i k_i^2J_i^2-2\gamma_3\sum_{i<j}k_ik_j\{J_i,J_j\}\Big],
\]

where \(J_i\) are the spin-3/2 matrices, \(\{A,B\}=AB+BA\), and \(m_0\) is the free-electron mass. Terms linear in \(k\), which the lack of inversion symmetry permits, are neglected. A directional mass \(m(\mathbf n)\), in units of \(m_0\), is defined by \(E=\hbar^2k^2/[2m_0m(\mathbf n)]\) with \(\mathbf k=k\mathbf n\).

1. Find the hole energies and the heavy-hole masses along [001] and [111].
2. Express the density-of-states mass as an angular average.
3. Evaluate it, first by hand and then by quadrature.
4. Find the effective density of states at 300 K.
5. The spin-orbit splitting is roughly \(\Delta=17\) meV. Determine how far the split-off band changes these results.

## Solution

### 1. Hole energies and directional masses

Since \(\sum_iJ_i^2=15/4\), each \(J_i^2\) has average eigenvalue 5/4. Writing \(\tfrac52\gamma_2k^2=2\gamma_2\sum_ik_i^2\cdot\tfrac54\) separates a traceless matrix \(T\):

\[
H=\frac{\hbar^2}{2m_0}(\gamma_1k^2+T),
\]
\[
T=-2\gamma_2\sum_ik_i^2\big(J_i^2-\tfrac54\big)-2\gamma_3\sum_{i<j}k_ik_j\{J_i,J_j\}.
\]

Order the basis as \(m_J=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32\). The raising operator has elements \(\sqrt3,2,\sqrt3\), so the two nonzero elements of \(J_+^2\) both equal \(2\sqrt3\). From \(J_+^2=J_x^2-J_y^2+i\{J_x,J_y\}\) and its adjoint, the element of \(J_x^2-J_y^2\) between \(\tfrac32\) and \(-\tfrac12\) is \(\sqrt3\), and that of \(\{J_x,J_y\}\) is \(-i\sqrt3\). The same values link \(\tfrac12\) to \(-\tfrac32\). The anticommutators with \(J_z\) multiply an element of \(J_x\) or \(J_y\) by the sum of its two \(m_J\) values, which is 2, 0 or \(-2\). Hence

\[
T=\begin{pmatrix}a&b&c&0\\ b^*&-a&0&c\\ c^*&0&-a&-b\\ 0&c^*&-b^*&a\end{pmatrix},
\]
\[
\begin{aligned}
a&=-\gamma_2(2k_z^2-k_x^2-k_y^2),\\
b&=-2\sqrt3\,\gamma_3k_z(k_x-ik_y),\\
c&=-\sqrt3\,\gamma_2(k_x^2-k_y^2)+2i\sqrt3\,\gamma_3k_xk_y.
\end{aligned}
\]

In \(T^2\) the off-diagonal elements cancel in pairs. For example, the (1,2) element is \(ab-ba=0\), and the (1,4) element is \(bc-cb=0\). Every diagonal element equals \(a^2+|b|^2+|c|^2\). The eigenvalues of \(T\) are therefore plus or minus the root of this sum, and zero trace makes each sign occur twice.

To simplify the sum, let \(S=k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2\). The terms in \(\gamma_2^2\) are

\[
(2k_z^2-k_x^2-k_y^2)^2+3(k_x^2-k_y^2)^2=4\Big(\sum_ik_i^4-S\Big)=4k^4-12S,
\]

because \(\sum_ik_i^4=k^4-2S\). The terms in \(\gamma_3^2\) are \(12k_z^2(k_x^2+k_y^2)+12k_x^2k_y^2=12S\). With \(s=S/k^4\), the eigenvalues of \(T\) are \(\pm2k^2R\), and

\[
\frac1{m(\mathbf n)}=\gamma_1\mp2R,\qquad R=\sqrt{\gamma_2^2+3(\gamma_3^2-\gamma_2^2)s}.
\]

The upper sign gives the smaller energy at given \(k\), and so the heavy hole. The lower sign gives the light hole.

Along [001], \(s=0\) and \(R=\gamma_2\). Along [111], each \(n_i^2=1/3\), so \(s=1/3\) and \(R=\gamma_3\). Thus

\[
m_{001}=\frac1{\gamma_1-2\gamma_2}=\frac1{2.70-1.52}=\frac1{1.18}=0.847,
\]
\[
m_{111}=\frac1{\gamma_1-2\gamma_3}=\frac1{2.70-2.22}=\frac1{0.48}=2.083.
\]

These are the extremes over all directions. Indeed \(s=(1-\sum_in_i^4)/2\), and \(\sum_in_i^4\) lies between 1/3 and 1, so \(0\le s\le1/3\); since \(\gamma_3>\gamma_2\), the heavy mass rises with \(s\). Along [110], \(s=1/4\) gives 1.581.

The [111] mass is the inverse of a small difference. Raising \(\gamma_3\) by 0.005, half a unit in its last digit, changes it from 2.083 to 2.128, or by 2.1%. Two decimals are already generous for this mass.

### 2. The angular average

At energy \(E\) the constant-energy surface has radius \(k(\mathbf n)=\sqrt{2m_0m(\mathbf n)E}/\hbar\). It encloses the volume

\[
\Omega_k=\frac13\int d\Omega\,k(\mathbf n)^3
=\frac13\Big(\frac{2m_0E}{\hbar^2}\Big)^{3/2}\int d\Omega\,m(\mathbf n)^{3/2}.
\]

A spherical band of mass \(m_d\) encloses \((4\pi/3)(2m_0m_dE/\hbar^2)^{3/2}\). Equal volumes at every \(E\) mean equal numbers of states, so

\[
m_d^{3/2}=\frac1{4\pi}\int d\Omega\,m(\mathbf n)^{3/2}\equiv\langle m^{3/2}\rangle.
\]

With two states per \(\mathbf k\), the number of states per unit volume below \(E\) is \(2\Omega_k/(2\pi)^3\). Its derivative is the density of states

\[
g(E)=\frac1{2\pi^2}\Big(\frac{2m_dm_0}{\hbar^2}\Big)^{3/2}\sqrt E .
\]

The formula \((m_1m_2m_3)^{1/3}\) for an ellipsoidal valley does not apply here: \(k^2R\) is not a quadratic form in \(\mathbf k\) when \(\gamma_2\ne\gamma_3\), and the surface is warped.

### 3. Evaluation

**By hand.** The heavy-hole integrand depends on direction through \(s\) alone:

\[
f(s)=w^{-3/2},\qquad w=\gamma_1-2R(s).
\]

Expanding about the mean of \(s\) removes the linear term on averaging, so that to second order

\[
\langle f\rangle\simeq f(\bar s)+\tfrac12f''(\bar s)\big(\langle s^2\rangle-\bar s^2\big).
\]

The moments follow from three independent Gaussian variables \(x,y,z\) of unit variance. Their length \(r\) and direction are independent, so the angular average of a homogeneous polynomial of degree \(2p\), which is \(r^{2p}\) times a function of direction, is its Gaussian average divided by \(\langle r^{2p}\rangle=3\cdot5\cdots(2p+1)\). Using \(\langle x^2\rangle=1\) and \(\langle x^4\rangle=3\),

\[
\bar s=\frac{3\cdot1}{3\cdot5}=\frac15,\qquad
\langle s^2\rangle=\frac{3\cdot9+6\cdot3}{3\cdot5\cdot7\cdot9}=\frac{45}{945}=\frac1{21}.
\]

In the second numerator, three terms have the form \(x^4y^4\), and the cross products give six of the form \(x^4y^2z^2\). The variance is \(1/21-1/25=4/525\).

For the derivatives, put \(q=3(\gamma_3^2-\gamma_2^2)=1.9635\). From \(R^2=\gamma_2^2+qs\) follow \(R'=q/(2R)\) and \(R''=-q^2/(4R^3)\). Since \(w'=-2R'\),

\[
f'=3R'w^{-5/2},\qquad f''=3R''w^{-5/2}+15R'^2w^{-7/2}.
\]

At \(s=1/5\) the values are \(R=0.9850\), \(w=0.7299\), \(R'=0.9967\), \(R''=-1.0084\), \(f=1.6036\) and \(f''=38.20\). Therefore

\[
\langle f\rangle\simeq1.6036+\tfrac12(38.20)\frac4{525}=1.749,\qquad
m_d\simeq1.749^{2/3}=1.452 .
\]

**By quadrature.** Cubic symmetry reduces the integral to one octant. Gauss–Legendre integration in \(\cos\theta\) and \(\phi\), with 48 points in each variable, gives

\[
\langle m^{3/2}\rangle=1.7446,\qquad m_d=1.7446^{2/3}=1.449 .
\]

Going from 24 to 48 points changes \(m_d\) by about \(10^{-13}\), so the quadrature error is negligible. The hand estimate is 0.2% above the quadrature value. The heavy-hole density-of-states mass is thus \(1.45\,m_0\), or \(1.32\times10^{-30}\) kg. Raising \(\gamma_3\) by 0.005 raises it to 1.467, a change of 1.2%.

Two simpler averages give smaller masses. The harmonic mean \(1/\langle1/m\rangle\) is 1.355. It cannot exceed \(m_d\), because \(m^{3/2}=(1/m)^{-3/2}\) is a convex function of \(1/m\). The spherical approximation replaces both \(\gamma_2\) and \(\gamma_3\) by \((2\gamma_2+3\gamma_3)/5=0.97\), giving \(1/(2.70-1.94)=1.316\), which is 9% below \(m_d\).

Two limits show the role of warping. If \(\gamma_2=\gamma_3\), then \(R=\gamma_2\) in every direction and all these averages agree. If instead \(w_0=\gamma_1-2\gamma_3\) approaches zero from above with \(\gamma_3>\gamma_2\), the heavy mass diverges along [111]. At a small angle \(\theta\) from that axis \(w\simeq w_0+\alpha\theta^2\) with \(\alpha>0\), because \(s\) has a quadratic maximum there. The nearby directions contribute in proportion to

\[
\int_0\frac{\theta\,d\theta}{(w_0+\alpha\theta^2)^{3/2}}\simeq\frac1{\alpha\sqrt{w_0}},
\]

so \(m_d\) diverges too, though more slowly than \(m_{111}=1/w_0\).

### 4. Effective density of states at 300 K

For a nondegenerate hole gas, the effective density of one doubly degenerate band is \(\int_0^\infty g(E)e^{-E/k_BT}dE\). With \(\int_0^\infty\sqrt E\,e^{-E/k_BT}dE=\tfrac12\sqrt\pi(k_BT)^{3/2}\),

\[
N=2\Big(\frac{m_dm_0k_BT}{2\pi\hbar^2}\Big)^{3/2}.
\]

The heavy hole gives \(4.38\times10^{19}\) cm\(^{-3}\). The same quadrature with \(1/m=\gamma_1+2R\) gives a light-hole mass of 0.215 and a density of \(0.25\times10^{19}\) cm\(^{-3}\). The four-band total is \(N_v=4.63\times10^{19}\) cm\(^{-3}\). Because densities add, the mass representing both bands is \((1.449^{3/2}+0.215^{3/2})^{2/3}=1.504\).

Degeneracy is a small correction at a hole density \(p=10^{18}\) cm\(^{-3}\), a rough p-type value. Let \(\eta\) be the Fermi energy on the hole-energy scale divided by \(k_BT\). Keeping the second term of the Fermi function, \(e^{\eta-x}-e^{2(\eta-x)}\), gives

\[
\frac p{N_v}\simeq e^\eta-\frac{e^{2\eta}}{2^{3/2}},\qquad
\eta\simeq\ln\frac p{N_v}+\frac1{2^{3/2}}\frac p{N_v}.
\]

With \(k_BT=25.85\) meV and \(p/N_v=0.0216\), the last term moves the Fermi level toward the valence band by 0.20 meV.

### 5. The split-off band

The four-band model requires hole energies far below \(\Delta\). At 300 K, \(k_BT\) already exceeds 17 meV. The six-band model uses the orbitals \(X,Y,Z\) with spin:

\[
H_6=\frac{\hbar^2}{2m_0}D+\frac\Delta3(1-\mathbf L\cdot\boldsymbol\sigma),
\]
\[
D_{ii}=(\gamma_1-2\gamma_2)k^2+6\gamma_2k_i^2,\qquad D_{ij}=6\gamma_3k_ik_j\quad(i\ne j),
\]

where \(\mathbf L\) is the unit orbital angular momentum and \(\boldsymbol\sigma\) the Pauli matrices. As \(\mathbf L\cdot\boldsymbol\sigma\) equals 1 for \(J=3/2\) and \(-2\) for \(J=1/2\), the last term is 0 or \(\Delta\).

This model contains the earlier one. In the orbital space \(|i\rangle\langle i|=1-L_i^2\) and \(|i\rangle\langle j|+|j\rangle\langle i|=-\{L_i,L_j\}\). Within \(J=3/2\), rotational symmetry makes \(L_i^2-\tfrac23\) proportional to \(J_i^2-\tfrac54\), and \(\{L_i,L_j\}\) to \(\{J_i,J_j\}\), with one common factor. The state \(m_J=3/2\) fixes it at 1/3, since \(L_z^2-\tfrac23=\tfrac13\) and \(J_z^2-\tfrac54=1\). Substitution in \(D\) reproduces \(\gamma_1k^2+T\).

**Along [001] and [111] the heavy-hole masses survive for any \(\Delta\).** For \(\mathbf k\) along [001], \(X\) and \(Y\) share the coefficient \(\gamma_1-2\gamma_2\). Along [111] the diagonal elements of \(D\) are \(\gamma_1k^2\) and the others \(2\gamma_3k^2\), so both orbitals transverse to \(\mathbf k\) share \(\gamma_1-2\gamma_3\). In each case the states with \(m_J=\pm3/2\) along \(\mathbf k\) are built from transverse orbitals. They are eigenstates of \(D\), and the spin-orbit term vanishes on them.

**Along [110] the mass changes.** The \(X,Y\) block of \(D/k^2\) has diagonal elements \(\gamma_1+\gamma_2\) and off-diagonal elements \(3\gamma_3\). Its lower eigenvalue is \(\gamma_1+\gamma_2-3\gamma_3=0.13\), so at \(\Delta=0\) the heaviest mass is \(1/0.13=7.7\). The spin-orbit term is never negative, so a finite \(\Delta\) cannot lower the hole energy below this limit. Nor can the lowest six-band energy exceed the lowest energy found within the \(J=3/2\) states alone. The [110] mass therefore lies between 1.58 and 7.7. Diagonalizing \(H_6\) at \(\Delta=17\) meV gives 6.6 at a hole energy of \(1.5k_BT\) for 300 K.

The effect on the density follows from summing \(e^{-E/k_BT}\) over all six states and integrating over \(\mathbf k\). I used Gauss–Legendre integration with 24 points in each angle and 60 in radius, diagonalizing \(H_6\) at each point. The table gives the ratio to the four-band density at the same temperature and Fermi level.

| Temperature (K) | Six-band / four-band density |
|---:|---:|
| 10 | 1.08 |
| 77 | 1.90 |
| 300 | 2.83 |
| 500 | 3.05 |

At 300 K the six-band effective density is \(1.31\times10^{20}\) cm\(^{-3}\). A mesh with 16 points in each angle and 40 in radius changes it by 0.03%. Inserted in the parabolic formula, it corresponds to a total mass of 3.01 instead of 1.50. Taken in order of energy at each \(\mathbf k\), the three pairs of bands supply 2.37, 0.43 and 0.02 of the ratio 2.83 at 300 K, whereas the two four-band pairs supply 0.95 and 0.05. The increase therefore comes almost entirely from the two lower pairs, which mixing with the split-off states makes heavier. The highest pair, which starts at \(\Delta\) for \(\mathbf k=0\), is hardly occupied. At fixed nondegenerate hole density, the two models place the Fermi level \(k_BT\ln2.83\simeq27\) meV apart.

The six-band value is itself an estimate. The difference 0.13 falls to 0.115 when \(\gamma_3\) rises by 0.005, so the [110] mass is very sensitive to the input. The same change raises the six-band density at 300 K by about 8%, to \(1.41\times10^{20}\) cm\(^{-3}\), so even its second digit is uncertain. Moving all three parameters by 0.005 so that the difference becomes 0.105 or 0.155 gives \(1.48\times10^{20}\) or \(1.18\times10^{20}\) cm\(^{-3}\), ratios of 3.1 and 2.6, and changing \(\Delta\) by 5 meV either way moves the density by about 5%. The mean thermal wavevector at 300 K is 1.7 nm\(^{-1}\), about 12% of \(2\pi/a=14\) nm\(^{-1}\) for a rough lattice constant \(a=0.45\) nm, but about one hole in eight lies beyond 20% of \(2\pi/a\). Terms beyond \(k^2\) in \(D\) have not been sized.

GaN power and radio-frequency devices generally use the wurtzite crystal, whose crystal field splits the valence-band top even without strain. The zincblende masses should not be transferred to them. In a zincblende layer, strain that lowers the cubic symmetry, such as biaxial strain from a substrate, would also lift the degeneracy assumed here. For the unstrained crystal at room temperature, the small spin-orbit splitting is the largest correction among those sized: it multiplies the effective density by about 2.8 (roughly 2.6 to 3.1 within the rounding of the Luttinger parameters), whereas degeneracy at \(10^{18}\) cm\(^{-3}\) shifts the four-band Fermi level by only 0.2 meV. The value \(m_d=1.45\,m_0\) describes the heavy-hole band edge, and, by the six-band estimate, using it in a 300 K carrier calculation would substantially underestimate the available states.
